# Direct Tunnelling Through SiO2: How Gate Current Depends on Oxide Thickness

## The problem

A thin SiO2 layer of thickness $d$ separates two conducting electrodes, the channel and the gate of a transistor. Electrons at the emitter's Fermi level lie below the oxide conduction band throughout the layer, so they can cross it only by tunnelling. By how much must the oxide be thickened to reduce the current by a factor of ten? Answer for two descriptions of the forbidden gap: a parabolic dispersion, and the Franz dispersion, which includes the valence band as well.

**Model.** The oxide occupies $0<x<d$ and carries a voltage drop $V$ with a uniform field. The electrodes are field-free, at zero temperature, with one isotropic band of mass $m_s$ filled to a Fermi energy $\mu$ above its edge. Energies $E$ are measured from the emitter band edge. At $x=0$ the oxide conduction edge lies $\varphi$ above that zero. The interfaces are smooth, so the in-plane wavevector $k$ is conserved. Image forces, traps and phonons are left out.

The central variable is the depth of the electron below the local oxide conduction edge,

$$D(x)=\varphi-E-\frac{Vx}{d}. \qquad (1)$$

It falls from $D_1=\varphi-E$ at the emitter face to $D_2=\varphi-E-V$ at the collector face. The voltage must satisfy $\mu\le V<\varphi-\mu$. The upper limit keeps $D_2$ positive for every occupied state. The lower limit prevents a return current: the collector is filled only up to $\mu-V\le 0$, where the one-band emitter of this model has no states.

The algebra uses atomic units, $\hbar=m_e=e=1$, so $V$ also stands for an energy. Numbers are in eV and Å, and masses are in units of $m_e$.

**Parameters.** These are rounded values of the size appropriate to silicon and SiO2: $\varphi=3$ eV, oxide gap $E_g=9$ eV, $m_s=0.3$, $\mu=0.1$ eV, $V=1$ V. The oxide mass $m$ is 0.5 in the parabolic model and 0.6 in the Franz model. Why the two should differ will follow from the solution.

## First estimate by scaling

Replace the oxide by a flat barrier of height $D$ above the electron. The wave function decays as $e^{-\kappa x}$ with $\kappa=\sqrt{2mD}$, and the current follows its square, $J\propto e^{-2\kappa d}$. A factor of ten then requires the thickness

$$\Delta\sim\frac{\ln 10}{2\kappa}\propto\frac{1}{\sqrt{mD}} .$$

For an electron at the Fermi level, $D_1=3-0.1=2.90$ eV. With $m=0.5$ this gives $\kappa=0.617$ Å$^{-1}$, and

$$\Delta\sim\frac{2.303}{2\times0.617}=1.87\ \text{Å}.$$

The field lowers the barrier along the path. At the collector face the depth is 1.90 eV and $\kappa=0.499$ Å$^{-1}$, which would give 2.31 Å. The answer should lie between these values. The estimate does not say where, nor what the valence band does to $\kappa$, nor whether the factors in front of the exponential matter.

## Solution

### The dispersion in the gap

Let an s-like conduction band with edge $E_c$ be coupled to three p-like valence bands with edge $E_v=E_c-E_g$. The coupling is linear in the wavevector operator $-i\nabla$, with strength $P$. For the s amplitude $u$ and the vector $\mathbf f$ of p amplitudes,

$$(E-E_c)\,u=-iP\,\nabla\cdot\mathbf f,\qquad (E-E_v)\,\mathbf f=-iP\,\nabla u .$$

Both edges shift together in the field. Since $E-E_c=-D$ and $E-E_v=E_g-D$, the second equation gives $\mathbf f=-iP\nabla u/(E_g-D)$ at each point. Inserting this in the first, with $(-i)^2=-1$,

$$-D\,u=-P^2\,\nabla\cdot\left(\frac{\nabla u}{E_g-D}\right).$$

To fix $P$, consider a plane wave of wavevector $q$ in a field-free oxide, close to the conduction edge, where $|D|\ll E_g$. The equation becomes $E-E_c\simeq P^2q^2/E_g$. This must equal $q^2/2m$, so $P^2=E_g/2m$. Therefore

$$-\frac12\nabla\cdot\left(\frac{\nabla u}{M}\right)+D\,u=0,\qquad M(D)=m\left(1-\frac{D}{E_g}\right). \qquad (2)$$

The valence band enters as a mass that decreases with depth. For $E_g\to\infty$, $M=m$ and the parabolic model is recovered, so one equation serves both.

Write $u=\chi(x)e^{i\mathbf k\cdot\boldsymbol\rho}$, with $\boldsymbol\rho$ the in-plane position. The in-plane derivatives contribute $+k^2\chi/2M$, and multiplying by 2 gives

$$\left(\frac{\chi'}{M}\right)'=\left(2D+\frac{k^2}{M}\right)\chi=\frac{\kappa^2}{M}\,\chi,\qquad \kappa^2=2MD+k^2. \qquad (3)$$

Written out, the two dispersions are

$$\kappa^2=2mD+k^2\ \ \text{(parabolic)},\qquad \kappa^2=2mD\left(1-\frac{D}{E_g}\right)+k^2\ \ \text{(Franz)}.$$

At $k=0$ the Franz $\kappa$ vanishes at both band edges and is largest at midgap, $D=E_g/2$. The parabolic $\kappa$ grows without limit because that model has no valence band.

### Transmission of one electron

Define $p=\chi'/M$. In the electrodes the same equation holds with mass $m_s$. Integrating (3) across an interface, where the right side is finite, shows that $p$ is continuous, as is $\chi$. The particle flux is $\mathrm{Im}(\chi^*p)$.

Inside the oxide let $w=\kappa/M$, which plays the part of a velocity, and let $s=\int_0^x\kappa\,dx'$. Because $\chi'=Mp$ and $p'=\kappa w\chi$, dividing by $\kappa$ gives

$$\frac{d\chi}{ds}=\frac{p}{w},\qquad \frac{dp}{ds}=w\chi .$$

Now set $\chi=a/\sqrt w$ and $p=\sqrt w\,b$. Differentiating the square roots produces terms in $g=(dw/ds)/2w$:

$$\frac{da}{ds}=b+ga,\qquad \frac{db}{ds}=a-gb .$$

The sum and difference of these equations are

$$\frac{d(a+b)}{ds}=(a+b)+g(a-b),\qquad \frac{d(a-b)}{ds}=-(a-b)+g(a+b).$$

For $|g|\ll1$ the coupling is neglected, which is the WKB approximation. One combination grows as $e^{s}$ and the other decays as $e^{-s}$, so

$$\chi=\frac{Ae^{-s}+Be^{s}}{\sqrt w},\qquad p=\sqrt w\left(-Ae^{-s}+Be^{s}\right).$$

Let $S=s(d)$, and let indices 1 and 2 mark the emitter and collector faces. The normal velocities in the electrodes are

$$v_L=\sqrt{\frac{2E}{m_s}-\frac{k^2}{m_s^2}},\qquad v_R=\sqrt{\frac{2(E+V)}{m_s}-\frac{k^2}{m_s^2}} .$$

Beyond the oxide there is only an outgoing wave of amplitude $t$, so $\chi=t$ and $p=iv_Rt$ at $x=d$. Solving for the two oxide amplitudes,

$$Ae^{-S}=\frac t2\left(\sqrt{w_2}-\frac{iv_R}{\sqrt{w_2}}\right),\qquad Be^{S}=\frac t2\left(\sqrt{w_2}+\frac{iv_R}{\sqrt{w_2}}\right).$$

The two right sides have equal moduli, so $|B/A|=e^{-2S}$, and $B$ can be dropped at $x=0$ for an opaque barrier. The first relation also gives $|A|^2=|t|^2e^{2S}(v_R^2+w_2^2)/4w_2$.

In the emitter, an incident amplitude $I$ and a reflected amplitude $R$ give $\chi=I+R$ and $p=iv_L(I-R)$ at $x=0$. Hence

$$I=\frac12\left(\chi+\frac{p}{iv_L}\right)=\frac{A}{2\sqrt{w_1}}\left(1+\frac{iw_1}{v_L}\right),\qquad |I|^2=\frac{|A|^2}{4w_1}\,\frac{v_L^2+w_1^2}{v_L^2}.$$

The transmission is the ratio of outgoing to incident flux, $T=v_R|t|^2/(v_L|I|^2)$. Substituting both moduli,

$$T=\frac{4v_Lw_1}{v_L^2+w_1^2}\;\frac{4v_Rw_2}{v_R^2+w_2^2}\;e^{-2\bar\kappa d},\qquad \bar\kappa=\frac Sd=\frac1d\int_0^d\kappa\,dx. \qquad (4)$$

### The averaged decay constant

From (1), $dx=-(d/V)\,dD$. The minus sign exchanges the limits, and the thickness cancels:

$$\bar\kappa=\frac1V\int_{D_2}^{D_1}\kappa(D)\,dD. \qquad (5)$$

At fixed $V$, every thickness presents the same set of depths to the electron, stretched over a different length. So $\bar\kappa$ does not depend on $d$.

For the parabolic dispersion, $\kappa=\sqrt{2m}\,(D+k^2/2m)^{1/2}$. With $a_j=D_j+k^2/2m$,

$$\bar\kappa=\frac{2\sqrt{2m}}{3V}\left(a_1^{3/2}-a_2^{3/2}\right). \qquad (6)$$

For the Franz dispersion, complete the square:

$$\kappa^2=\frac{2m}{E_g}\left[R_0^2-\left(D-\frac{E_g}{2}\right)^2\right],\qquad R_0^2=\frac{E_g^2}{4}+\frac{E_gk^2}{2m}.$$

The substitution $D=E_g/2-R_0\cos\alpha$ gives $dD=R_0\sin\alpha\,d\alpha$ and $\kappa=\sqrt{2m/E_g}\,R_0\sin\alpha$. Since $\int\sin^2\alpha\,d\alpha=\frac12(\alpha-\sin\alpha\cos\alpha)$,

$$\bar\kappa=\sqrt{\frac{2m}{E_g}}\,\frac{R_0^2}{2V}\Big[\alpha-\sin\alpha\cos\alpha\Big]_{\alpha_2}^{\alpha_1}. \qquad (7)$$

### The current and its slope

Each right-moving state in the emitter's Fermi sphere carries its normal velocity times $T$. With two spins, the magnitude of the current density is

$$J=2\int\frac{d^2k\,dq_x}{(2\pi)^3}\,v_L\,T .$$

At fixed $k$, $E=(q_x^2+k^2)/2m_s$, so $v_L\,dq_x=dE$. With the in-plane energy $\varepsilon=k^2/2m_s$, $d^2k=2\pi k\,dk=2\pi m_s\,d\varepsilon$. The constants combine to $2\cdot2\pi m_s/8\pi^3$:

$$J=\frac{m_s}{2\pi^2}\int_0^\mu dE\int_0^E d\varepsilon\;T(E,\varepsilon). \qquad (8)$$

In (4) the velocities and the face values $w_1,w_2$ depend on energies, not on $d$. At fixed $V$ the thickness therefore appears in the exponential alone. Differentiating (8) brings down $-2\bar\kappa$ under the integral, and dividing by $J$ turns the result into an average weighted by each electron's share of the current:

$$\frac{d\ln J}{dd}=-2\langle\bar\kappa\rangle,\qquad \Delta=\frac{\ln10}{2\langle\bar\kappa\rangle}. \qquad (9)$$

This holds at WKB order and at fixed oxide voltage. The weights themselves depend on $d$, so the second relation also requires that $\langle\bar\kappa\rangle$ change little over one $\Delta$; in the numerical results below the local value of $\Delta$ varies by about 0.1% between 10 and 20 Å. The electrodes affect $\Delta$ through the weights and through the range of $k$, while the prefactor common to all electrons cancels.

### Numbers

Take first the electron at the Fermi level with $k=0$, for which $D_1=2.90$ eV and $D_2=1.90$ eV.

**Parabolic.** At $k=0$, $\sqrt{2m}\,D_j^{3/2}=\kappa_jD_j$, so (6) needs only the face values of $\kappa$:

$$\bar\kappa=\frac{2}{3\times1}\left(0.6169\times2.90-0.4993\times1.90\right)=0.560\ \text{Å}^{-1}.$$

Then $\Delta\simeq2.303/(2\times0.560)=2.06$ Å.

**Franz.** At $k=0$, $R_0=E_g/2=4.5$ eV. The face angles follow from $\cos\alpha_1=1.6/4.5$ and $\cos\alpha_2=2.6/4.5$, so $\alpha_1=1.2073$ and $\alpha_2=0.9548$. The bracket in (7) is

$$(1.2073-0.3323)-(0.9548-0.4716)=0.3918 .$$

The factor in front becomes $\sqrt{2mE_g}\,E_g/8V$. Here $\sqrt{2mE_g}=1.191$ Å$^{-1}$ and $E_g/8V=1.125$, so $\bar\kappa=1.191\times1.125\times0.3918=0.525$ Å$^{-1}$ and $\Delta\simeq2.19$ Å.

For the full current, equation (3) was integrated numerically for each electron, without the WKB step, and the results were summed over the Fermi sphere:

| $d$ (Å) | $J$ parabolic (A/cm²) | $J$ Franz (A/cm²) |
|---|---|---|
| 10 | 297 | 561 |
| 12 | 30.9 | 67.5 |
| 14 | 3.22 | 8.13 |
| 16 | 0.335 | 0.979 |
| 18 | 0.0348 | 0.118 |
| 20 | 0.00363 | 0.0142 |

Each row is about a tenth (parabolic, 0.104) or an eighth (Franz, 0.120) of the one above it. Over the whole 10 Å, the parabolic current falls by $\log_{10}(297/0.00363)=4.91$ decades and the Franz current by 4.60 decades. The decade thicknesses are

$$\Delta_{\text{parabolic}}=2.04\ \text{Å}=0.204\ \text{nm},\qquad \Delta_{\text{Franz}}=2.18\ \text{Å}=0.218\ \text{nm}.$$

Both models thus give about one decade per 0.2 nm: 0.98 and 0.92 decades, respectively, for each 2 Å. An error of a single ångström in thickness changes the current by a factor of about 3.

The slope law (9) reproduces these values to within 0.1%. They lie slightly below the Fermi-level estimates of 2.06 and 2.19 Å. The reason is that the other electrons have lower $E$ or nonzero $k$. Lower $E$ means greater depth, and for $D<E_g/2$ greater depth raises $\kappa$ in both models. A nonzero $k$ raises it too.

The WKB step can be judged from the neglected coupling. For the parabolic model at $k=0$, $w\propto\sqrt D$, so $|g|=V/(4dD\kappa)$. At the collector face of a 15 Å oxide this is $1/(4\times15\times1.90\times0.499)=0.018$, which is small. The integrated current at 15 Å exceeds the WKB current by 0.7% in the parabolic model and by 1.0% in the Franz model. The numerical check compares the integration with independent solutions of both models.

## Comparing the estimate with the solution

The scaling estimate, 1.87 Å, is 8% below the parabolic result of 2.04 Å. It used the emitter-face depth for the whole path, whereas (5) averages $\kappa$ over all depths down to 1.90 eV. The same one-point estimate with the Franz value $\kappa=0.556$ Å$^{-1}$ gives 2.07 Å, 5% below 2.18 Å. The estimate succeeds because the thickness dependence sits in the exponent. It could not have supplied the current itself, which needs the supply of electrons and the interface factors.

**Electrodes.** Doubling $m_s$ raises the current at 15 Å by 24% in the parabolic model and by 22% in the Franz model, but changes $\Delta$ by only about 0.3%. In this example the electrode mass therefore affects the slope much less than the magnitude of the current. The slope is insensitive because the largest in-plane term in (3), $k^2=2m_s\mu$, is only a few percent of $2MD$. An electrode that supplied electrons at much larger $k$ would change $\kappa$, and with it the slope. Silicon is not exempt: at a (100) face four of its six valleys lie at an in-plane $k$ near 0.98 Å$^{-1}$, for which (6) and (7) would give $\Delta\simeq1.0$ Å if $k$ were strictly conserved and these dispersions held so far from $k=0$. The single isotropic band used here describes only electrons near $k=0$.

**Voltage.** A larger $V$ extends the average in (5) to smaller depths, which lowers $\bar\kappa$ and raises $\Delta$. Between 0.5 and 2 V, $\Delta$ grows from 1.94 to 2.30 Å in the parabolic model and from 2.11 to 2.38 Å in the Franz model. The Franz change is relatively smaller because its $\kappa$ varies less with depth. At $k=0$,

$$\frac{d\ln\kappa}{dD}=\frac12\left(\frac1D-\frac{1}{E_g-D}\right),$$

and the second term is absent from the parabolic model. The upper end of this range is a statement about the model. A drop of 2 V across 15 Å is a field of 13 MV/cm, and 1 V across 10 Å is 10 MV/cm, both of the order of the breakdown field of SiO2. Moreover, a silicon emitter has a valence band about 1.1 eV below its conduction edge. Above roughly 1.2 V its electrons can tunnel too, at greater depth and hence with a shorter decade thickness, and this current is not included.

**Oxide mass.** With the parabolic mass of 0.5, the Franz model would give $\Delta=2.38$ Å, because the factor $1-D/E_g$ reduces $\kappa$. Equal decay at a typical depth $\bar D$ requires

$$m_{\text{Franz}}\simeq\frac{m_{\text{parabolic}}}{1-\bar D/E_g}=\frac{0.5}{1-2.40/9}=0.682 .$$

Matching $\bar\kappa$ from (6) and (7) for the Fermi-level electron gives 0.684, and the Franz model with that mass has $\Delta=2.04$ Å, the parabolic value. A thickness slope measured at one voltage therefore cannot distinguish the dispersions if the mass is free to be adjusted. It also follows that an oxide mass fitted to such a slope has a meaning only together with the dispersion used in the fit.

**Where the result stops.** One decade per 0.2 nm is a consequence of a barrier near 3 eV and a mass near one half, not a general property of tunnelling. In the parabolic model at $k=0$, halving $D_1$, $D_2$ and $V$ together at the same mass divides $\bar\kappa$ in (6) by $\sqrt2$ and lengthens $\Delta$ by that factor. Halving $\varphi$ alone at $V=1$ V does more, because the voltage drop is then a larger part of the barrier: for the Fermi-level electron, (6) gives the factor $(2.9^{3/2}-1.9^{3/2})/(1.4^{3/2}-0.4^{3/2})\simeq1.65$. Further conditions matter:

- The slope is taken at fixed oxide voltage. At fixed gate voltage, part of the drop lies in the electrodes. If $V$ then changes with $d$, the slope acquires the additional term $(\partial\ln J/\partial V)(dV/dd)$. For example, at a fixed field of 1 V per 15 Å the decade thickness near 15 Å is 2.29 Å (parabolic) and 2.36 Å (Franz).
- When $V$ approaches $\varphi-\mu$, the depth at the collector face goes to zero for electrons at the Fermi level. There $g$ is no longer small and (4) fails. Just beyond that voltage the electrons near the Fermi level with small $k$ enter the oxide conduction band before reaching the collector; in the parabolic model with the present masses, all occupied states do so only when $V$ reaches about $\varphi$.
- A layer of 10 Å is only a few atoms thick. Using a bulk dispersion and sharp interfaces there is an assumption of the model, which this calculation does not test.
- The currents in the table are values of the model and are far less robust than $\Delta$. Continuity of $\chi$ and $p$ assumes one envelope equation for both materials; matching $\chi'/\chi$ instead multiplies the current at 15 Å by 0.52 (parabolic) and 0.65 (Franz) and changes $\Delta$ by about 0.001 Å. Raising the temperature to 300 K multiplies it by about 1.5 and gives $\Delta=2.05$ and 2.18 Å. A classical image potential raises it by a factor of tens to hundreds and lengthens $\Delta$ by roughly 0.05 to 0.15 Å.
- Field-free electrodes are an idealization. The values $m_s=0.3$ and $\mu=0.1$ eV correspond to $2.4\times10^{19}$ electrons per cm³. A silicon collector of that doping would be depleted at these oxide fields, with a drop of about 0.7 V for 1 V across 15 Å, and the supply in a silicon emitter would be set by band bending.

## Computed results

```
barrier 3.0 eV, oxide gap 9.0 eV
Fermi energy 0.1 eV, oxide drop 1.0 V
masses (m_e): electrode 0.3, parabolic 0.5, Franz 0.6
face depths at Fermi level: 2.90, 1.90 eV
Franz angle at depth 2.90 eV: 1.2073 rad
Franz angle at depth 1.90 eV: 0.9548 rad
parabolic: kappa at faces 0.6169, 0.4993 1/angstrom
parabolic: mean kappa 0.5602 1/angstrom
parabolic: hand estimate of decade thickness 2.055 angstrom
parabolic: exponent 2*kbar*d at 15 angstrom 16.806
parabolic: T at 15 angstrom: integrated 9.180e-08, WKB 9.117e-08
Franz: kappa at faces 0.5564, 0.4858 1/angstrom
Franz: mean kappa 0.5247 1/angstrom
Franz: hand estimate of decade thickness 2.194 angstrom
Franz: exponent 2*kbar*d at 15 angstrom 15.741
Franz: T at 15 angstrom: integrated 2.433e-07, WKB 2.408e-07
parabolic: J(15 angstrom) integrated/WKB ratio 1.0068
parabolic: decade thickness from slope law 2.036 angstrom
parabolic: decade thickness from currents 2.035 angstrom = 0.2035 nm
parabolic: decades per 2 angstrom 0.983, factor per 1 angstrom 3.10
parabolic: range of decade thickness, 10-20 angstrom: 2.034 to 2.036 angstrom
Franz: J(15 angstrom) integrated/WKB ratio 1.0104
Franz: decade thickness from slope law 2.177 angstrom
Franz: decade thickness from currents 2.176 angstrom = 0.2176 nm
Franz: decades per 2 angstrom 0.919, factor per 1 angstrom 2.88
Franz: range of decade thickness, 10-20 angstrom: 2.175 to 2.177 angstrom
d = 10 angstrom: J parabolic 2.972e+02, Franz 5.613e+02 A/cm^2
d = 12 angstrom: J parabolic 3.090e+01, Franz 6.752e+01 A/cm^2
d = 14 angstrom: J parabolic 3.215e+00, Franz 8.130e+00 A/cm^2
d = 16 angstrom: J parabolic 3.347e-01, Franz 9.794e-01 A/cm^2
d = 18 angstrom: J parabolic 3.485e-02, Franz 1.180e-01 A/cm^2
d = 20 angstrom: J parabolic 3.629e-03, Franz 1.423e-02 A/cm^2
oxide drop 0.5 V: decade thickness parabolic 1.937, Franz 2.109 angstrom
oxide drop 1.0 V: decade thickness parabolic 2.035, Franz 2.176 angstrom
oxide drop 1.5 V: decade thickness parabolic 2.153, Franz 2.264 angstrom
oxide drop 2.0 V: decade thickness parabolic 2.299, Franz 2.381 angstrom
parabolic, electrode mass doubled: J(15 angstrom) x 1.239, decade 2.029 angstrom
Franz, electrode mass doubled: J(15 angstrom) x 1.218, decade 2.169 angstrom
Franz with the parabolic mass: decade thickness 2.382 angstrom
Franz mass for equal mean kappa: 0.6840 m_e, mean-depth estimate 0.6818 m_e
decade thickness with that Franz mass: 2.039 angstrom
```
